Trapped Oxide Charge from First-Order Capture under Constant Injected Current

**1. Definitions and conventions**

An oxide film lies between two contacts. One of them injects carriers of a single sign, which cross the film to the other contact. Some are captured by traps on the way.

The quantities are:

q, the elementary charge, taken positive;
J, the magnitude of the injected current density;
F = J/q, the number of carriers injected per unit area and time;
N, the number of traps per unit area, counted through the whole film thickness;
n(t), the number of filled traps per unit area;
Q(t) = q n(t), the magnitude of the trapped charge per unit area;
σ, the capture cross-section of an empty trap.

Injection starts at t = 0. Q is the change of oxide charge since then, whatever charge the empty traps carried. Its sign is negative for captured electrons and positive for captured holes. J is the conduction current density at the injecting contact. The current in the outer circuit equals it when the field at that contact is steady, so that no displacement current flows there.

The cross-section is defined by crossing carriers: if one carrier crosses an area S at a random lateral position, a given empty trap within S captures it with probability σ/S. Suppose instead that capture is described by a coefficient c, so that an empty trap captures at the rate c m, where m is the density of free carriers. With drift velocity v, the flux is F = m v. Equating c m to σF gives

σ = c/v.

This σ is therefore an effective quantity. It can depend on the oxide field through both c and v, and it need not equal the geometrical size of the trap.

Centimetres, seconds, amperes and coulombs are used, since atomic units are unnatural for currents and times of this size.

**2. Assumptions**

(a) All traps are of one kind, are empty at t = 0 and hold one carrier each.

(b) J and σ are constant in time, and σ is the same for all traps.

(c) A filled trap stays filled and captures nothing more. No traps are created.

(d) Every trap sees the full injected flux F. For traps placed at random this requires σN ≪ 1, as Section 6 shows.

(e) The area considered holds many traps, so that n may be identified with its mean value.

**3. The rate equation**

**Lemma 1.** Under assumptions (a) to (e),

dn/dt = (σJ/q)(N − n), n(0) = 0.

Proof. Consider an area S. It contains (N − n)S empty traps. A carrier crossing S is captured by a given one of them with probability σ/S. By (d), capture by one trap does not noticeably shield another, so the probabilities add:

probability of capture per carrier = (N − n)S · σ/S = σ(N − n).

In a short time dt the number of carriers crossing S is F S dt. The number of filled traps in S therefore rises by

S dn = F S dt · σ(N − n).

By (c) no term removes carriers from traps. Division by S dt and F = J/q give the equation. The right side is linear in n, so the same equation holds for the mean of n. The initial value follows from (a). ∎

The capture is called first order because its rate is proportional to the first power of the density of empty traps. The coefficient

r = σJ/q

is the capture rate of one empty trap.

**4. The theorem**

**Theorem.** Under assumptions (a) to (e), the magnitude of the trapped charge per unit area is

Q(t) = qN[1 − exp(−σJt/q)].

Proof. Let w = N − n be the density of empty traps. Since N is constant, dw/dt = −dn/dt, and Lemma 1 becomes

dw/dt = −r w, w(0) = N.

Division by w and integration from 0 to t, with r constant by (b), give

ln w(t) − ln N = −r t.

Taking the exponential gives w = N exp(−rt), and hence

n(t) = N − w(t) = N[1 − exp(−rt)].

Multiplication by q and insertion of r = σJ/q give the stated result. ∎

The exponential also follows from counting carriers at a single trap, without a differential equation.

**Lemma 2.** A trap that is exposed to the full flux F is still empty at time t with probability exp(−σFt).

Proof. Let M = FSt carriers cross the area S independently. Each misses the trap with probability 1 − σ/S, so all of them miss it with probability

P = (1 − σ/S)^M.

The logarithm is expanded for S ≫ σ:

ln P = FSt[−σ/S − σ²/(2S²) − …] = −σFt − σ²Ft/(2S) − …

As S grows at fixed F and t, every term after the first vanishes, and P → exp(−σFt). ∎

The mean density of filled traps is N(1 − P), which is again the theorem. The exponential is thus the probability that a trap has been missed by every carrier so far. Later hits on a filled trap are wasted, and this is why the charge saturates.

This picture was tested by throwing random carriers at a plane of 40000 discs that do not overlap and cover 5% of the area. At σFt = 1 the filled fraction was 0.6336, against 0.6321 from the theorem. The standard deviation expected for independent traps is 0.0024. At σFt = 2 the count was 0.8683 against 0.8647, a difference of about two standard deviations, which is within the tolerance of four. In this arrangement no disc shields another, so assumption (d) holds although σN = 0.05 is not extremely small.

**5. Remarks on the result**

**Remark 1: time constant.** The exponent equals −t/τ with

τ = q/(σJ).

The charge injected up to t = τ is Jτ = q/σ. It does not depend on J as long as σ is the same at every current. A larger current then fills the traps sooner, but it takes the same injected charge to do so. Where a larger current is obtained by a larger oxide field, σ = c/v may change with it, and this comparison between currents need not hold.

**Remark 2: early times.** For t ≪ τ the expansion 1 − exp(−s) = s − s²/2 + … with s = t/τ gives

Q = qN(t/τ)[1 − t/(2τ) + …] = σN·Jt[1 − t/(2τ) + …].

Here qN/τ = σNJ was used. The dimensionless number σN is the initial trapping efficiency, the fraction of the injected charge that is trapped at the start. Early data thus yield the product σN, but not σ and N separately.

**Remark 3: late times.** For t ≫ τ, Q approaches qN. The missing part, qN − Q = qN exp(−t/τ), falls by the same factor in each equal interval of time.

**Remark 4: separating σ and N.** Multiplying Lemma 1 by q and dividing by J gives the trapping efficiency at any time:

(1/J) dQ/dt = σ(N − n) = σN − (σ/q)Q.

Plotted against Q, the efficiency is a straight line. Its slope is −σ/q, and it meets the horizontal axis at Q = qN. The curvature of Q(t) is what carries the separate information on σ and N.

**Remark 5: varying current.** If J depends on time while σ stays constant, the equation for w reads dw/w = −(σ/q)J(t)dt. Integration gives

Q(t) = qN[1 − exp(−(σ/q)∫J dt′)],

with the integral taken from 0 to t. The trapped charge then depends on the injected charge and not on the course of the current. Numerical integration with an oscillating current confirmed this for one case in which the total injected charge was the same as for constant current.

**Remark 6: several kinds of trap.** Let kind i have density Nᵢ and cross-section σᵢ, and let the total flux loss be small. Each kind then obeys its own copy of Lemma 1, and the charges add:

Q(t) = q Σᵢ Nᵢ[1 − exp(−σᵢJt/q)].

The initial efficiency is Σᵢ σᵢNᵢ. If the σᵢ differ, the plot of Remark 4 is curved, because the traps with large σᵢ fill first and leave those with small σᵢ behind.

**6. Flux lost inside the oxide**

Assumption (d) is now dropped. A captured carrier no longer reaches the traps farther along its path, so those traps see less than the injected flux.

Let x run from the injecting contact at x = 0 to the other contact at x = d. Let u(x,t) be the volume density of empty traps and F(x,t) the local flux, with F(0,t) = F₀ = J/q. The traps are placed at random laterally. The carriers are assumed to be scattered sideways enough between traps that the flux at each depth is laterally uniform, so that no trap lies in the lasting shadow of another. The charge of the free carriers in transit is neglected. Define

U(t) = ∫u dx, A = σN, T = σJt/q,

with the integral taken from 0 to d. U is the areal density of empty traps, and U(0) = N.

**Proposition 1.** For any depth profile of the traps,

Q = qN{1 − (1/A) ln[1 + (exp(A) − 1)exp(−T)]}.

Proof. Each capture removes one carrier from the flux and one trap from the empty ones:

∂F/∂x = −σFu,
∂u/∂t = −σFu.

At fixed t the first equation, divided by F, integrates over the film to

F(d,t) = F₀ exp(−σU).

The right sides of the two equations are equal, so ∂u/∂t = ∂F/∂x. Integration over x gives

dU/dt = F(d,t) − F(0,t) = −F₀[1 − exp(−σU)].

This equation contains U alone, which is why the depth profile drops out. To solve it, set y = exp(σU). Then

dy/dt = σy dU/dt = −σF₀ y(1 − 1/y) = −σF₀(y − 1).

Hence y − 1 decays exponentially from its initial value exp(A) − 1:

y − 1 = (exp(A) − 1)exp(−T).

Taking the logarithm gives

σU = ln[1 + (exp(A) − 1)exp(−T)].

Finally Q = q(N − U) = qN[1 − σU/A], which is the statement. ∎

**Corollary.** For A ≪ 1,

Q = qN[1 − exp(−T)]·[1 − (A/2)exp(−T) + O(A²)].

Proof. Write p = exp(−T) and z = (exp(A) − 1)p = Ap + A²p/2 + O(A³). Then

ln(1 + z) = z − z²/2 + … = Ap + (A²/2)(p − p²) + O(A³).

Division by A and subtraction from 1 give

Q/(qN) = 1 − p − (A/2)p(1 − p) + O(A²) = (1 − p)[1 − (A/2)p] + O(A²).

At p = 1 the charge vanishes for every A, so the remainder also contains the factor 1 − p and may be placed inside the bracket. ∎

The theorem is therefore the limit A → 0 at fixed T, and this gives assumption (d) its precise meaning. The leading relative error is A/2 at the start and dies out as the traps fill, because a film with few empty traps takes little from the flux.

The sign of the error is fixed for every A. Since 1 − exp(−σU) ≤ σU, the equation for U gives dU/dt ≥ −σF₀U. Hence U exp(T) cannot decrease, so U ≥ N exp(−T). The theorem thus gives an upper limit to the trapped charge when flux is lost.

The opposite limit, A ≫ 1, is also simple. As long as A − T ≫ 1, the logarithm in Proposition 1 is close to A − T, and

Q ≈ qN·T/A = Jt.

Nearly every injected carrier is trapped, and the charge rises linearly until the traps are almost used up. A single law of the form C[1 − exp(−kt)], fitted to the whole curve, would therefore not return the true σ from k. The final approach to saturation still contains it: for T − A ≫ 1, Proposition 1 gives qN − Q ≈ qN[(exp(A) − 1)/A]exp(−T), which decays at the rate σJ/q.

For A = 2 and T = 1 the theorem gives a filled fraction of 0.6321, while Proposition 1 gives 0.3955. A solution of the local equations in thin layers gave 0.3955 both for uniform traps and for traps concentrated near the injecting contact. The theorem is then too high by 0.24 in the filled fraction, more than half of the correct value.

For A = 0.02 and T = 1 the layered solution lies below the theorem by a fraction 3.685 × 10⁻³ of the theorem's value. The leading term (A/2)exp(−T) is 3.679 × 10⁻³.

**7. Detrapping**

Assumption (c) is now relaxed, while (d) is restored. Let each filled trap emit its carrier at the rate g, and let the emitted carriers leave the oxide without being captured again.

**Proposition 2.** With emission,

n(t) = N[r/(r + g)]{1 − exp[−(r + g)t]}.

Proof. Emission subtracts gn from the rate in Lemma 1:

dn/dt = r(N − n) − gn = rN − (r + g)n.

The right side vanishes at n∞ = rN/(r + g). Subtracting this constant gives

d(n − n∞)/dt = −(r + g)(n − n∞).

With n(0) = 0 the solution is n − n∞ = −n∞ exp[−(r + g)t], which is the statement. ∎

It remains to find when emission may be ignored. Let n₀ = N[1 − exp(−rt)] be the result without emission, and let D = n₀ − n. Subtracting the two rate equations gives

dD/dt = −rD + gn, D(0) = 0.

Multiplication by exp(rt) and integration give

D(t) = g∫exp[−r(t − s)] n(s) ds,

with s running from 0 to t. The integrand is not negative, so D ≥ 0. Two bounds follow.

First, n(s) ≤ N, and the remaining integral of the exponential is [1 − exp(−rt)]/r. Hence D ≤ (g/r)n₀(t).

Second, the exponential is at most 1, and n(s) ≤ n₀(s) ≤ n₀(t). Hence D ≤ gt·n₀(t).

Relative to n₀, the error of the theorem is therefore no larger than the smaller of g/r and gt. It suffices that emission is slow compared with capture, or that the experiment is short compared with the emission time 1/g.

Emission also changes how the result depends on the current. The saturation value Nr/(r + g) contains r = σJ/q, so it falls when J is reduced, provided g does not depend on J, as for thermal emission at a fixed field. If the passing carriers themselves free the trapped ones, g is proportional to J, the ratio r/(r + g) is the same at every current, and the saturation value lies below N without changing with J. Without emission the saturation value is N for every J. A saturation charge that changes with current is thus at odds with the theorem, and emission is one possible reason. For g = r/10 the saturated filled fraction is 0.9091, so about 9% of the traps are empty on average in the steady state.

**8. Worked example**

The parameters are round model values, not data for a particular oxide:

N = 1.0 × 10¹² cm⁻²,
σ = 1.0 × 10⁻¹⁵ cm²,
J = 1.0 × 10⁻⁶ A/cm².

The capture rate of one empty trap is

r = σJ/q = (10⁻¹⁵ cm²)(10⁻⁶ A/cm²)/(1.602 × 10⁻¹⁹ C) = 6.24 × 10⁻³ s⁻¹,

and the time constant is τ = 1/r = 160.2 s. The charge injected in this time is

Jτ = (10⁻⁶ A/cm²)(160.2 s) = 1.602 × 10⁻⁴ C/cm².

The saturation charge is

qN = (1.602 × 10⁻¹⁹ C)(10¹² cm⁻²) = 160.2 nC/cm².

The digits of τ and qN agree because the chosen parameters are powers of ten, so that both carry the digits of q.

The trapped charge after three times is:

t = 10 s: Q = 160.2 × 0.0605 = 9.69 nC/cm²;
t = τ: Q = 160.2 × 0.6321 = 101.3 nC/cm²;
t = 500 s: Q = 160.2 × 0.9559 = 153.1 nC/cm².

The value at τ corresponds to 6.3 × 10¹¹ trapped carriers per cm².

At 10 s the linear law of Remark 2 can be checked. The efficiency is σN = 1.0 × 10⁻³ and the injected charge is Jt = 10⁻⁵ C/cm², so the linear estimate is 10 nC/cm². The next term lowers it by the fraction t/(2τ) = 0.0624/2 = 0.031, which gives 9.69 nC/cm².

Half of the traps are filled when exp(−t/τ) = 1/2, that is at t = τ ln 2 = 111.1 s. Filling 90% takes τ ln 10 = 368.9 s. The last traps are slow to fill because the capture rate falls with the number of empty ones.

Assumption (d) is well satisfied, since A = σN = 10⁻³. At t = τ the flux loss lowers the trapped charge by the fraction 1.84 × 10⁻⁴ of the theorem's value, about 0.02 nC/cm².

Other assumptions remain open in a real oxide. Filled traps may emit their carriers, as in Section 7. Trapped charge changes the internal field, and σ may change with it. So may J: in an oxide of relative permittivity 3.9, the saturation charge of this example is a field step of qN/ε = 0.46 MV/cm. For electrons trapped uniformly through the film at fixed voltage, the field at the injecting contact falls by half of this, which is enough to cut a tunnelling current near 8 MV/cm to less than half. The numbers above therefore describe injection at controlled constant current. At fixed voltage the injected charge ∫J dt′ must be measured and Remark 5 used. If new traps are created during injection, N in Lemma 1 becomes a function of time, the step dw/dt = −dn/dt fails, and the charge need not saturate at qN. The numerical output below lists further values.

Values computed for the example and the checks

```
INPUTS
elementary charge q = 1.602177e-19 C
trap density N = 1.0e+12 cm^-2
cross-section sigma = 1.0e-15 cm^2
current density J = 1.0e-06 A/cm^2
RANDOM CARRIERS ON DISCS
number of discs = 40000, disc area / cell area = 0.05
T = 0.5: carriers 400000, filled fraction 0.3948, law 0.3935, std. dev. 0.0024
T = 1.0: carriers 800000, filled fraction 0.6336, law 0.6321, std. dev. 0.0024
T = 2.0: carriers 1600000, filled fraction 0.8683, law 0.8647, std. dev. 0.0017
WORKED EXAMPLE
time constant tau = 160.22 s
injected charge at tau = 1.6022e-04 C/cm^2
saturation charge qN = 160.22 nC/cm^2
initial trapping efficiency sigma N = 1.0e-03
time to fill 50% = 111.1 s
time to fill 90% = 368.9 s
t =   10.00 s: sigma J t/q = 0.0624, Q = 9.69 nC/cm^2, Q/(qN) = 0.0605
t =   50.00 s: sigma J t/q = 0.3121, Q = 42.95 nC/cm^2, Q/(qN) = 0.2681
t =  160.22 s: sigma J t/q = 1.0000, Q = 101.28 nC/cm^2, Q/(qN) = 0.6321
t =  500.00 s: sigma J t/q = 3.1208, Q = 153.15 nC/cm^2, Q/(qN) = 0.9559
t = 1000.00 s: sigma J t/q = 6.2415, Q = 159.91 nC/cm^2, Q/(qN) = 0.9981
FLUX LOSS IN THE OXIDE
sigma N = 2.0, T = 1.0: simple law 0.6321, with flux loss 0.3955
  layered solution, uniform traps: 0.3955
  layered solution, front-weighted traps: 0.3955
sigma N = 0.02, T = 1.0: relative deficit 3.685e-03, leading term 3.679e-03
worked example at tau: relative deficit 1.84e-04
EMISSION AT ONE TENTH OF THE CAPTURE RATE
capture rate = 6.2415e-03 s^-1, emission = 6.2415e-04 s^-1
saturation filled fraction = 0.9091
```
